**Masses of a fourfold-warped hole subband**

For $E=(k^2/2m)(1+\delta\cos4\varphi)$ with $|\delta|<1$, the density-of-states and cyclotron masses are both $m/s$, where $s=\sqrt{1-\delta^2}$, $m$ is the reference mass, $\delta$ the warping and $\varphi$ the angle from [100]. For a degenerate gas with constant relaxation time, the conductivity mass is $m/(4-3s)$. The program asserts these results at $\delta=0.6$ by counting states on a mesh, integrating two orbits in time and summing squared velocities. The formula gives $1.25\,m$ for the first two masses; the count gives $1.2501\,m$ and the orbits $1.250000\,m$. A four-band Luttinger calculation of a strained Ge well with rough inputs then gives $\delta=0.029$ at the Fermi energy, where the constant-$\delta$ factor $1/s$ exceeds one by 0.04%. Since $\delta$ grows with energy in this well, warping shifts the density-of-states and cyclotron masses by more than that, about 0.4%. The program asserts that the lowest subband rises through the Fermi line and stays above the Fermi energy at the sampled points outside it. The mass from the slope of the enclosed area is 15% above $m/s$, so nonparabolicity far outweighs warping in this example.

## Numerical verification

```python
"""Warped subband: E(k,phi) = k^2 (1 + delta cos 4phi) / (2m), |delta| < 1.
Result under test (atomic units): density-of-states mass = cyclotron mass
= m/s, with s = sqrt(1 - delta^2). For a degenerate gas with constant
relaxation time the conductivity mass is instead m/(4 - 3s).
m: reference mass, delta: warping, phi: in-plane angle from [100].
A four-band Luttinger calculation of a strained Ge hole well supplies an
example and sizes what the simple law neglects. Hole energies are positive."""
import numpy as np
import sympy as sp
from math import comb
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

# ---------- Tests of the warped law, with m = 1 ----------
for d in (0.1, 0.5, -0.6, 0.9):
    mean = quad(lambda a: 1/(1 + d*np.cos(4*a)), 0, np.pi/4,
                epsabs=1e-12)[0]/(np.pi/4)
    series = sum(comb(2*n, n)*(d/2)**(2*n) for n in range(200))
    assert abs(mean*np.sqrt(1 - d*d) - 1) < 1e-8
    assert abs(series/mean - 1) < 1e-8

delta_test = 0.6
s_test = np.sqrt(1 - delta_test**2)
x, y = sp.symbols("x y", real=True)
energy_symbol = ((1 + delta_test)*(x**2 + y**2)
                 - 8*delta_test*x**2*y**2/(x**2 + y**2))/2
energy_of = sp.lambdify((x, y), energy_symbol, "numpy")
vx_of = sp.lambdify((x, y), sp.diff(energy_symbol, x), "numpy")
vy_of = sp.lambdify((x, y), sp.diff(energy_symbol, y), "numpy")
angle = 0.37
assert abs(energy_of(np.cos(angle), np.sin(angle))
           - (1 + delta_test*np.cos(4*angle))/2) < 1e-12

# Count mesh states in an energy window; sum velocities in the same window.
axis = np.linspace(-2.3, 2.3, 1500)
cell = (axis[1] - axis[0])**2
kx_mesh, ky_mesh = np.meshgrid(axis, axis)
energy_mesh = energy_of(kx_mesh, ky_mesh)
low, high = 0.6, 1.0
window = (energy_mesh > low) & (energy_mesh < high)
dos_mass_count = window.sum()*cell/(high - low)/(2*np.pi)
assert abs(dos_mass_count*s_test - 1) < 2e-3  # finite mesh
speed2 = (vx_of(kx_mesh[window], ky_mesh[window])**2
          + vy_of(kx_mesh[window], ky_mesh[window])**2)
filled_area = (energy_mesh < (low + high)/2).sum()*cell
inverse_cond_mass = speed2.sum()*cell/2/(high - low)/filled_area
assert abs(inverse_cond_mass/(4 - 3*s_test) - 1) < 3e-3  # finite mesh


# Time a quarter orbit in unit magnetic field for unit positive charge.
def orbit_rate(t, k):
    return [vy_of(k[0], k[1]), -vx_of(k[0], k[1])]


def quarter_turn(t, k):
    return k[0]


quarter_turn.terminal = True
orbit_masses = []
for start in (0.5, 1.3):
    orbit = solve_ivp(orbit_rate, (0, 20), [start, 0.0],
                      events=quarter_turn, rtol=1e-10, atol=1e-12)
    orbit_masses.append(4*orbit.t_events[0][0]/(2*np.pi))
    assert abs(orbit_masses[-1]*s_test - 1) < 1e-6

# ---------- Four-band Luttinger well; lengths nm, energies eV ----------
C = const.hbar**2/(2*const.m_e)/const.e*1e18  # hbar^2/(2 m_e), eV nm^2
g1, g2, g3 = 13.4, 4.2, 5.7                   # rough Ge values
strain = 0.05                                 # rough light-hole lift, eV
width = 10.0
density_cm2 = 6e11
density = density_cm2*1e-14                   # per nm^2
barrier, split_off = 0.15, 0.29               # rough values, eV
field, temperature, mobility = 1.0, 1.0, 1e5  # T, K, cm^2/Vs
k_limit = 1.2                                 # largest k searched, nm^-1

jz = np.diag([1.5, 0.5, -0.5, -1.5]).astype(complex)
raising = np.diag(np.sqrt([3.0, 4.0, 3.0]), 1).astype(complex)
jx = (raising + raising.conj().T)/2
jy = (raising - raising.conj().T)/(2j)
unit4 = np.eye(4)
strain_block = strain/C*(2.25*unit4 - jz @ jz)/2


def sym(a, b):
    return (a @ b + b @ a)/2


def spin_blocks(kx, ky):
    """Coefficients of kz^0, kz^1, kz^2 in units of hbar^2/(2 m_e)."""
    zero = ((g1 + 2.5*g2)*(kx*kx + ky*ky)*unit4
            - 2*g2*(kx*kx*jx @ jx + ky*ky*jy @ jy)
            - 4*g3*kx*ky*sym(jx, jy))
    one = -4*g3*(kx*sym(jx, jz) + ky*sym(jy, jz))
    two = (g1 + 2.5*g2)*unit4 - 2*g2*jz @ jz
    return zero, one, two


# Unstrained bulk eigenvalues against the closed heavy/light-hole formula.
kb = np.array([0.3, -0.5, 0.7])
b0, b1, b2 = spin_blocks(kb[0], kb[1])
bulk = np.linalg.eigvalsh(b0 + kb[2]*b1 + kb[2]**2*b2)
q = kb**2
root = np.sqrt(4*g2**2*q.sum()**2 + 12*(g3**2 - g2**2)
               * (q[0]*q[1] + q[1]*q[2] + q[2]*q[0]))
assert np.allclose(bulk, g1*q.sum() + np.array([-root, -root, root, root]))


class Well:
    """Strained hard-wall well in a basis of sine functions."""

    def __init__(self, w, size=10):
        n = np.arange(1, size + 1)
        self.unit = np.eye(size)
        self.kz2 = np.diag((n*np.pi/w)**2)
        self.kz = np.zeros((size, size), complex)
        for a in n:
            for b in n:
                if (a + b) % 2:
                    self.kz[a-1, b-1] = -4j*a*b/(w*(a*a - b*b))
        self.edge = self.levels(0.0, 0.0)[0]

    def levels(self, k, phi):
        zero, one, two = spin_blocks(k*np.cos(phi), k*np.sin(phi))
        matrix = (np.kron(self.unit, zero + strain_block)
                  + np.kron(self.kz, one) + np.kron(self.kz2, two))
        return C*np.linalg.eigvalsh(matrix)

    def radius(self, energy, phi):
        return brentq(lambda k: self.levels(k, phi)[0] - self.edge - energy,
                      1e-4, k_limit, xtol=1e-11)

    def area(self, energy):
        angles = (np.arange(8) + 0.5)*np.pi/32
        return np.pi*np.mean([self.radius(energy, a)**2 for a in angles])

    def fermi(self, p):
        return brentq(lambda e: self.area(e) - 2*np.pi**2*p,
                      0.001, 0.03, xtol=1e-9)

    def slope_mass(self, energy):
        step = 0.01*energy
        change = self.area(energy + step) - self.area(energy - step)
        return C/np.pi*change/(2*step)

    def warping(self, energy):
        k100 = self.radius(energy, 0.0)
        k110 = self.radius(energy, np.pi/4)
        d = (k110**2 - k100**2)/(k110**2 + k100**2)
        mass = 2*C/energy/(1/k100**2 + 1/k110**2)
        return k100, k110, d, mass

    def check_single_line(self, energy):
        """Subband rises through the line and stays above it outside."""
        outer_minimum = np.inf
        for a in (0.0, np.pi/8, np.pi/4):
            k_line = self.radius(energy, a)
            rise = [self.levels(k, a)[0]
                    for k in np.linspace(0, 1.1*k_line, 25)]
            assert np.all(np.diff(rise) > 0)
            outside = [self.levels(k, a)[0] - self.edge
                       for k in np.linspace(1.1*k_line, k_limit, 60)]
            assert min(outside) > energy
            outer_minimum = min(outer_minimum, min(outside))
        return outer_minimum


well = Well(width)
fermi = well.fermi(density)
k100, k110, delta, mass = well.warping(fermi)
s = np.sqrt(1 - delta**2)
model_mass = mass/s
area_mass = C*well.area(fermi)/(np.pi*fermi)
slope_mass = well.slope_mass(fermi)
delta_low = well.warping(0.1*fermi)[2]
second = min(well.levels(k, a)[2] for k in np.linspace(0, 0.6, 61)
             for a in (0.0, np.pi/8, np.pi/4)) - well.edge
large_basis = Well(width, 16)
assert abs(large_basis.levels(k110, np.pi/4)[0]
           - well.levels(k110, np.pi/4)[0]) < 1e-4
well.check_single_line(fermi)
for a in (0.0, np.pi/8, np.pi/4):
    rise = [well.levels(k, a)[0] for k in np.linspace(0, 1.1*k110, 25)]
    assert np.all(np.diff(rise) > 0)
assert fermi < second
assert 0 < delta < 1
assert abs(delta_low) < 0.3*abs(delta)
assert abs(model_mass/area_mass - 1) < 0.05  # higher angular harmonics
assert slope_mass > area_mass

decay = np.sqrt(C*(g1 - 2*g2)/(barrier - well.edge))
wide = Well(width + 2*decay)
wide_fermi = wide.fermi(density)
wide.check_single_line(wide_fermi)
wide_delta = wide.warping(wide_fermi)[2]
wide_mass = wide.slope_mass(wide_fermi)

dos_unit = const.m_e/(np.pi*const.hbar**2)*const.e*1e-4  # both spins
dos_model = dos_unit*model_mass
landau = const.hbar*field/(slope_mass*const.m_e)  # eV
kt = const.k*temperature/const.e
kt_room = const.k*300/const.e

print("TESTS at delta = 0.6, masses in units of m")
print(f"formula 1/s: {1/s_test:.5f}")
print(f"DOS mass from state count: {dos_mass_count:.5f}")
print(f"cyclotron mass, two orbits: {orbit_masses[0]:.6f}, "
      f"{orbit_masses[1]:.6f}")
print(f"conductivity mass from mesh: {1/inverse_cond_mass:.5f}")
print(f"formula 1/(4-3s): {1/(4 - 3*s_test):.5f}")
print("delta, DOS and cyclotron factor, conductivity factor")
for d in (0.1, 0.3, 0.5, 0.8):
    r = np.sqrt(1 - d*d)
    print(f"  {d:.1f}  {1/r:.4f}  {1/(4 - 3*r):.4f}")
print("STRAINED Ge WELL, rough inputs")
print(f"Luttinger parameters: {g1:.1f}, {g2:.1f}, {g3:.1f}")
print(f"strain lift of light holes: {strain:.3f} eV")
print(f"width: {width:.1f} nm; hole density: {density_cm2:.2e} cm^-2")
print(f"confinement energy of subband edge: {well.edge:.5f} eV")
print(f"Fermi energy above edge: {fermi:.5f} eV")
print(f"Fermi radius [100]: {k100:.5f} nm^-1")
print(f"Fermi radius [110]: {k110:.5f} nm^-1")
print(f"warping delta: {delta:.5f}")
print(f"reference mass m: {mass:.5f} m_e")
print(f"warping factor 1/s: {1/s:.6f}")
print(f"model DOS and cyclotron mass m/s: {model_mass:.5f} m_e")
print(f"model DOS, both spins: {dos_model:.4e} eV^-1 cm^-2")
print(f"  converted: {dos_model*1e-16:.4e} eV^-1 angstrom^-2")
print("WHAT THE MODEL NEGLECTS")
print(f"mass from full area A/E: {area_mass:.5f} m_e")
print(f"mass from slope dA/dE: {slope_mass:.5f} m_e")
print(f"constant-delta correction 1/s-1: {100*(1/s - 1):.4f} %")
print(f"shape error of m/s: {100*(model_mass/area_mass - 1):.4f} %")
print(f"slope mass above m/s: {100*(slope_mass/model_mass - 1):.2f} %")
print(f"DOS from slope mass: {dos_unit*slope_mass:.4e} eV^-1 cm^-2")
print(f"delta at one tenth of Fermi energy: {delta_low:.5f}")
print(f"second subband minimum above edge: {second:.5f} eV")
print(f"barrier: {barrier:.2f} eV; decay length: {decay:.3f} nm")
print(f"hard walls widened by two decay lengths: {width + 2*decay:.3f} nm")
print(f"  delta there: {wide_delta:.5f}; slope mass: {wide_mass:.5f} m_e")
print(f"split-off energy: {split_off:.2f} eV")
print(f"  (edge + Fermi energy)/split-off: "
      f"{(well.edge + fermi)/split_off:.4f}")
print(f"thermal energy at {temperature:.0f} K: {kt:.3e} eV")
print(f"thermal energy at 300 K: {kt_room:.5f} eV")
print(f"Landau spacing at {field:.0f} T, slope mass: {landau:.3e} eV")
print(f"Fermi energy / Landau spacing: {fermi/landau:.2f}")
print(f"mobility: {mobility:.1e} cm^2/Vs; mobility times field: "
      f"{mobility*1e-4*field:.1f}")
print("checks complete")
```

Output:

```
TESTS at delta = 0.6, masses in units of m
formula 1/s: 1.25000
DOS mass from state count: 1.25009
cyclotron mass, two orbits: 1.250000, 1.250000
conductivity mass from mesh: 0.62494
formula 1/(4-3s): 0.62500
delta, DOS and cyclotron factor, conductivity factor
  0.1  1.0050  0.9852
  0.3  1.0483  0.8786
  0.5  1.1547  0.7133
  0.8  1.6667  0.4545
STRAINED Ge WELL, rough inputs
Luttinger parameters: 13.4, 4.2, 5.7
strain lift of light holes: 0.050 eV
width: 10.0 nm; hole density: 6.00e+11 cm^-2
confinement energy of subband edge: 0.01880 eV
Fermi energy above edge: 0.01872 eV
Fermi radius [100]: 0.19137 nm^-1
Fermi radius [110]: 0.19708 nm^-1
warping delta: 0.02939
reference mass m: 0.07674 m_e
warping factor 1/s: 1.000432
model DOS and cyclotron mass m/s: 0.07677 m_e
model DOS, both spins: 3.2070e+13 eV^-1 cm^-2
  converted: 3.2070e-03 eV^-1 angstrom^-2
WHAT THE MODEL NEGLECTS
mass from full area A/E: 0.07674 m_e
mass from slope dA/dE: 0.08853 m_e
constant-delta correction 1/s-1: 0.0432 %
shape error of m/s: 0.0467 %
slope mass above m/s: 15.31 %
DOS from slope mass: 3.6981e+13 eV^-1 cm^-2
delta at one tenth of Fermi energy: 0.00182
second subband minimum above edge: 0.05355 eV
barrier: 0.15 eV; decay length: 1.205 nm
hard walls widened by two decay lengths: 12.410 nm
  delta there: 0.03932; slope mass: 0.09510 m_e
split-off energy: 0.29 eV
  (edge + Fermi energy)/split-off: 0.1294
thermal energy at 1 K: 8.617e-05 eV
thermal energy at 300 K: 0.02585 eV
Landau spacing at 1 T, slope mass: 1.308e-03 eV
Fermi energy / Landau spacing: 14.31
mobility: 1.0e+05 cm^2/Vs; mobility times field: 10.0
checks complete
```
